Keating relaxation of a strained heterostructure and its anisotropic continuum limit

**Definitions and conventions**

The reference state is a perfect Si crystal with cubic constant a and cubic axes x, y, z. An atom at reference position R moves by u(R). The N atoms form two sublattices, A and B, and every bond vector r points from A to B. In the reference state the four bonds of an atom are (a/4)s_j, with

s₁ = (1,1,1), s₂ = (1,−1,−1), s₃ = (−1,1,−1), s₄ = (−1,−1,1).

The misfit ε₀ is the isotropic strain, relative to Si, at which a material is stress-free. The algebra is classical and reads the same in atomic units; numbers are in eV and Å, with main results also in nm or GPa.

Put the four bond vectors of one atom into the rows of a 4×3 matrix R. The Keating energy is

E = ½ Σ_atoms Σ_jk W_jk F_jk², F = RRᵀ − M

M_jk = d_j d_k c_jk, c_jj = 1, c_jk = −1/3 for j ≠ k

W_jk = 3K_jk/(8d_j d_k), K_jj = α_j, K_jk = β_jk for j ≠ k.

Here d_j is the natural length of bond j. At a B atom the A→B vectors serve unchanged, because reversing both vectors leaves their scalar product as it was. Each bond appears at its two ends and each angle twice in the ordered sum, so the factor ½ gives every bond and every angle the weight W once.

For an alloy, a site has Ge content x and misfit ηx, with η = a_Ge/a_Si − 1. A bond takes the mean of its two sites for misfit and content, and α and β vary linearly with content. An angle takes the harmonic mean of its two bond values of β. A uniform x = 0.3 is a virtual crystal; x = 0 or 1 on each site is a random alloy.

**Gradient and Hessian product**

A change dR gives dF = dR Rᵀ + R dRᵀ. Since W and F are symmetric, the two terms contribute equally:

dE = 2 Σ_jk (W∘F)_jk dR_j·R_k, so G = 2(W∘F)R,

where ∘ multiplies element by element. Add the rows of G that belong to the same bond at its two ends. The sum g enters the gradient of the B atom as +g and that of the A atom as −g, because r changes by u_B − u_A. Differentiating G along a bond change V gives

dG = 2(W∘F)V + 2[W∘(VRᵀ + RVᵀ)]R.

The first term comes from existing stress, the second from stiffness. No Hessian matrix is stored.

**Elastic constants**

In the uniform crystal d² = 3a²/16, so W = 2α/a² on the diagonal and 2β/a² off it. For ε_xx = e, to first order,

F_jk = (a²e/8) s_jx s_kx, F_jk² = a⁴e²/64.

With 4 diagonal and 12 off-diagonal terms, the energy per atom is (α+3β)a²e²/16. There are 8 atoms in a³, so the density is (α+3β)e²/(2a). Comparison with ½C₁₁e² gives C₁₁.

For strains e_x and e_y together, the cross term contains s_jx s_jy = s_jz. Since Σ_j s_jz = 0, the sum of s_jz s_kz over j ≠ k is −4, against +4 on the diagonal. The cross density is therefore (α−β)e_x e_y/a, which must equal C₁₂e_x e_y. Axial strains do not shift the sublattices: twofold rotations about the three axes preserve the strain, and each component of a shift is reversed by two of them, so it must vanish.

A shear γ = 2ε_yz does permit a shift w of B relative to A along x. Write w = −ζaγ/4. Then

- for one bond, F_jj = (a²γ/8)(1−ζ)s_jx;
- for two different bonds with equal s_x, F_jk = −(a²γ/8)(1+ζ)s_jx;
- for two bonds with opposite s_x, F_jk = 0.

There are four ordered terms of each nonzero kind, and the density is

(γ²/2a)[α(1−ζ)² + β(1+ζ)²].

Setting its derivative with respect to ζ to zero gives ζ. Substituting 1−ζ = 2β/(α+β) and 1+ζ = 2α/(α+β) gives C₄₄:

C₁₁ = (α+3β)/a, C₁₂ = (α−β)/a

ζ = (α−β)/(α+β), C₄₄ = 4αβ/[a(α+β)].

Two force constants cannot fit three elastic constants freely. These expressions imply

2C₄₄(C₁₁+C₁₂) = (C₁₁−C₁₂)(C₁₁+3C₁₂).

**Continuum solution**

Let P = C₁₁ + 2C₁₂. With uniform elastic constants and small strain, the stress is

σ_ij = C_ijkl ∂_l u_k − Pε₀δ_ij.

Insert u = U exp(iq·R) and a misfit wave of amplitude ε₀(q) into ∂_jσ_ij = 0. Two derivatives of u give −q_j q_l and one derivative of the misfit gives iq_i:

Γ_ik U_k = −iPq_i ε₀(q), Γ_ik = C_ijkl q_j q_l.

For a cubic crystal Γ_ii = C₁₁q_i² + C₄₄(q²−q_i²), and Γ_ij = (C₁₂+C₄₄)q_i q_j for i ≠ j. Along [100] the wave is longitudinal and U = −iPε₀(q)/(C₁₁q).

The q = 0 part depends on the boundary conditions. Here the in-plane periods stay those of Si, while the vertical period relaxes until the mean σ_zz vanishes:

⟨ε_zz⟩ = P⟨ε₀⟩/C₁₁.

A lattice run with a frozen vertical period lacks this strain and must not be compared with a continuum that has it.

**Why both sublattices must be averaged**

Consider a smooth small misfit in a lattice with uniform force constants. Inversion about a bond centre exchanges A and B, sends q to −q and reverses u. The response of the two-sublattice average is therefore odd in q. It begins as 1/q, so the next allowed term is of order q, and the relative error is of order (qa)².

One sublattice is exchanged with the other and has no such parity. It differs from the average by half the internal shift. For q in the xz plane this leads to the relative error

ζa|q_x U_z + q_z U_x|/(8|U|),

which is first order in qa unless the shear vanishes.

**Algorithm**

The unknowns are u and S = ℓε_zz, with ℓ = a√N. The perfect crystal has volume Na³/8, so its second derivative with respect to S is C₁₁a/8, independent of size.

The perfect-Si Hessian H₀ is invariant under cell translations. With 8 atoms per cubic cell, a Fourier transform over cells splits it into 24×24 blocks. Their inverses precondition conjugate gradients (CG).

```
build bond list and groups of four bonds
for each of 24 unit displacements in one cell:
    apply H0; Fourier transform -> block column
q = 0 block: add stiffness to translations
invert all blocks
u = 0; S = 0
repeat:
    compute F, gradient g
    if max|g| < 1e-8 * initial max|g| + 1e-12: stop
    solve H p = -g by CG, preconditioned by H0,
        until the residual norm is 1e-5 of its first value
    (u, S) = (u, S) + p
average u exp(-iq.R) over both sublattices
```

The absolute threshold is in eV/Å.

**Cost and stability**

A Hessian product costs O(N), and the Fourier transforms cost O(N log N). In double precision a block takes 576 × 16 = 9216 bytes, about 1.2 kB per atom. Set-up needs 24 Hessian products and N/8 small inversions.

Without preconditioning, the softest acoustic stiffness falls as 1/L² with period L while the stiffest mode stays fixed. The condition number grows as L², and a CG count proportional to its square root grows as L. With the preconditioner, at the starting geometry and apart from the stress term, H and H₀ differ through W alone. Their ratio then lies between the extreme values of W/W₀, whatever the size.

For the first Newton step of the stressor below, at fixed vertical period, the counts were:

- 16×16 cells, with all stressor dimensions halved: 4 preconditioned, 98 plain;
- 32×32 cells: 4 preconditioned, 192 plain.

The full relaxation took three Newton steps of four CG iterations each.

The Newton iteration has no line search. A distant starting point, or compression strong enough to make the Hessian indefinite, can defeat it. An implementation should stop or shorten the step if p·Hp ≤ 0 occurs in CG. Very soft regions widen the range of W/W₀ and weaken the preconditioner. The bond list is fixed, so dislocations and surface reconstruction lie outside the scheme.

**Numerical long-wave limit**

Take a_Si = 5.43 Å, α = 3.0 and β = 0.85 eV/Å², rough values for Si. Then

C₁₁ = (3.0 + 2.55)/5.43 = 1.022 eV/Å³ = 164 GPa,

and likewise C₁₂ = 63 GPa, C₄₄ = 78 GPa and ζ = 0.558. A strained, internally relaxed eight-atom cell gives the same values to the digits quoted: the elastic constants from its energy curvature, and ζ from its sublattice shift.

A misfit wave of amplitude 10⁻⁵ along [102] was relaxed at three wavelengths. Errors of the lattice amplitude relative to the anisotropic continuum are:

- qa = 1.171: average 0.29 %, A alone 5.7 %;
- qa = 0.585: average 0.075 %, A alone 2.7 %;
- qa = 0.293: average 0.019 %, A alone 1.33 %.

The last halving of q divides the errors by 3.97 and 2.03, in line with second and first order. Solving Γ for this direction gives |q_x U_z + q_z U_x| = 0.650 q|U|. The predicted one-sublattice error is 0.558 × 0.650 qa/8 = 0.0454 qa, or 1.33 % at the smallest q. Along [112] the error of the average falls from 5.9 % at qa = 1.92 to 1.5 % at 0.96.

An isotropic medium with the same bulk modulus and shear modulus (C₁₁−C₁₂+3C₄₄)/5 does not become correct at long wavelength. The lattice differs from it by 23.6 % of the isotropic amplitude at the smallest q. Along [102] the displacement in the cubic crystal tilts away from q by 12.6°, whereas in the isotropic medium it stays parallel. Along ⟨100⟩, ⟨110⟩ and ⟨111⟩ symmetry keeps it parallel in both.

**A buried stressor**

A Si₀.₇Ge₀.₃ bar lies in Si, uniform along y. With a_Ge = 5.66 Å, linear interpolation gives a misfit of 0.3 × 0.0424 = 1.27 %; measured alloy lattice constants lie below this line and give about 1.15 % at this composition, so the strains and splittings quoted below would be roughly a tenth smaller for real Si₀.₇Ge₀.₃. For Ge, α = 2.4 and β = 0.70 eV/Å². The repeat is 32×32 cells, or 17.4 nm each way, with 8192 atoms. The bar is 14 cells (7.6 nm) wide along x and 8 cells (4.3 nm) high, leaving 9.8 nm of Si channel between neighbours.

The continuum source for mode (m,n) is the transform of a rectangle, with sinc t = sin(πt)/(πt):

|ε₀(m,n)| = 0.0127 × (14/32)|sinc(14m/32)| × (8/32)|sinc(8n/32)|.

Its edges lie midway between the last atomic plane inside and the first outside. For mode (1,0) this is 9.92×10⁻⁴. With P/C₁₁ = 1.775 and q = 2π/173.8 Å⁻¹, the continuum gives |U| = 0.0487 Å; the full lattice gives 0.0471 Å.

Three virtual-crystal runs separate the causes. The ratios below project the lattice amplitude on the continuum one, for modes (1,0), (0,1), (1,1), (2,1):

- misfit reduced 1000-fold, Si force constants: 1.000, 1.000, 1.000, 1.000;
- same misfit, Ge-dependent force constants: 0.973, 0.985, 0.981, 0.958;
- full misfit and force constants: 0.967, 0.979, 0.979, 0.960.

Stiffness contrast causes most of the departure; finite strain changes these ratios by at most 0.006. In the first run the vector errors of modes (1,1) and (2,1) are still 0.2 % and 0.4 %, although their projections agree. That is more than the [102] error law would suggest. The cause is the sharp edge: sampled on the lattice, the bar has misfit amplitudes on A and B that are equal in size but shifted in phase, and their difference is 10 % and 15 % of the amplitude for these two modes. It drives a small displacement along y, which has no projection on the continuum amplitude. With equal amplitudes on both sublattices, the linear lattice response has errors of only 0.03 % and 0.04 %.

The mean misfit is 1.27 % × 112/1024 = 0.139 %, so the continuum mean ε_zz is 1.775 × 0.139 % = 0.247 %. The full lattice gives 0.241 %.

Channel strain was found by a linear least-squares fit to the displacements within two cells of the channel centre. The continuum field was summed over Fourier modes and fitted at the same sites. The pairs (ε_xx, ε_zz) are:

- anisotropic continuum: −0.345 %, 0.442 %;
- full lattice: −0.329 %, 0.427 %;
- isotropic continuum: −0.378 %, 0.382 %.

In a linear deformation-potential model, the conduction-band valleys on axis i shift by a common amount plus Ξε_ii. With a rough Ξ = 9 eV, the z valleys lie above the x valleys by 9 × (0.00427 + 0.00329) = 0.068 eV, or 2.6 kT at 300 K.

**Relation to real devices**

Embedded source and drain stressors can have similar dimensions and Ge content, but the channel may run along ⟨110⟩, and the stressors lie near a surface. A strain along ⟨110⟩ is shared equally by the x and y axes, which reduces the valley splitting. SiGe stressors are also used mainly in p-channel transistors, where the valence bands matter, so the splitting above only illustrates the size of a strain effect. Of the assumptions sized below, the buried geometry changes the strain components most. To imitate a surface flush with the bar, the eight cells above it were given one hundredth of the stiffness. This leaves a 13 nm slab, free on both faces, with its in-plane periods still fixed. The strains become −0.55 % and 0.18 %. These values apply at mid-height of the bar, about 2 nm below the surface. The components change strongly, yet their difference at this depth changes little, and the valley splitting becomes 0.066 eV. Nearer the surface this no longer holds: a rough estimate from the isotropic half-space solution gives ε_xx ≈ −0.92 % half a nanometre below the surface. With σ_zz ≈ 0 there, ε_zz ≈ −(C₁₂/C₁₁)ε_xx ≈ 0.36 %, which makes the splitting about 0.11 eV. Doubling the vertical period in the continuum, with the bar unchanged, gives −0.352 % and 0.452 %, so coupling within the stack is much weaker than the surface effect.

One random arrangement with 30 % Ge sites, four cells deep along y, gives −0.314 % and 0.408 %, with amplitude ratios of 0.93 to 0.94. These lie below the virtual-crystal values. The deficit is largely systematic. Held at the Si lattice constant and relaxed internally, random 512-atom cells with 30 % Ge exert 0.96 of the virtual-crystal stress, with a spread below 0.01 over four arrangements. With uniform α and β the ratio is 0.99, so most of the deficit comes from the association of longer natural bonds with softer springs. The scatter between modes of the bar cannot be judged from one arrangement. Ge expands more than Si on heating, by roughly 3×10⁻⁶ K⁻¹. Scaled by 0.3, this difference lowers the misfit by 0.054 percentage points on cooling through 600 K, about 4 % of the 1.27 %.

Coherence can be estimated from an isotropic film of thickness h and misfit f. A 60° dislocation with Burgers length b = a/√2 relieves misfit through b/2, the part of its Burgers vector that lies in the interface and normal to its line. Equating the work of the misfit stress to the line energy, and dividing both by μ/(1−ν), gives

(1+ν)fhb = [b²(1−ν/4)/(4π)][ln(h/b)+1],

where μ is the shear modulus, ν = C₁₂/(C₁₁+C₁₂) and the added 1 is a core allowance. Numerical solution gives about 7 nm for f = 1.27 %, above the bar height; without the core allowance it gives about 4 nm, close to the bar height. For the mean misfit of the stack it gives about 100 nm, or six periods. A much taller stack may therefore lose coherence even if each bar is below its own limit. These are order-of-magnitude estimates, since a bar is not a film.
